# Additional PAW terms for nonlocal operators and when they vanish: verification in Python

```python
"""
Result under test: for the PAW map T = 1 + sum (|phi> - |phit>)<p|,
  <T f|A|T g> = pseudo + on-site + sphere-outside + sphere-sphere,
    pseudo         = <f|A|g>
    on-site        = sum_a <f1_a|A|g1_a> - <ft1_a|A|gt1_a>
    sphere-outside = sum_a <Df_a|A|g - gt1_a> + <f - ft1_a|A|Dg_a>
    sphere-sphere  = sum_(a != b) <Df_a|A|Dg_b>
where f1_a, ft1_a are the one-centre expansions in true (phi) and pseudo
(phit) partial waves, p are projectors and Df_a = f1_a - ft1_a.
The last two terms must vanish for local and differential operators when the
expansion is complete, but not for a truly nonlocal operator.
Model: two square wells in one dimension, H = -d2/dx2 + V (Rydberg units);
an augmentation interval around each well plays the part of a sphere.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants
from scipy.interpolate import BPoly
from scipy.optimize import brentq

DEPTH, HALF_WIDTH, CENTRE, RADIUS = 44.0, 0.5, 2.0, 1.0
BOX, PANEL, NODES = 20.0, 0.5, 16
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]

# Gauss-Legendre panels; every kink of the model lies on a panel boundary
t, wt = leg.leggauss(NODES)
n_panels = int(round(2 * BOX / PANEL))
mid = -BOX + PANEL * (np.arange(n_panels) + 0.5)
x = (mid[:, None] + 0.5 * PANEL * t).ravel()
w = np.tile(0.5 * PANEL * wt, n_panels)
slopes = leg.legvander(t, NODES - 2) @ leg.legder(np.eye(NODES))
diff = slopes @ np.linalg.inv(leg.legvander(t, NODES - 1)) * 2 / PANEL


def derivative(f):
    return (f.reshape(n_panels, NODES) @ diff.T).ravel()


inner, outer = CENTRE - HALF_WIDTH, CENTRE + HALF_WIDTH
in_right = np.abs(x - CENTRE) < RADIUS
in_left = np.abs(x + CENTRE) < RADIUS
interstitial = ~(in_right | in_left)
potential = np.where(np.abs(np.abs(x) - CENTRE) < HALF_WIDTH, -DEPTH, 0.0)


def middle(r, kappa, parity):
    """Value and slope of the solution between the wells."""
    c, s = np.cosh(kappa * r), np.sinh(kappa * r)
    return (c, kappa * s) if parity == 1 else (s, kappa * c)


def cross_well(energy, parity):
    """Value and slope at the inner and the outer edge of the right well."""
    kappa, k = np.sqrt(-energy), np.sqrt(DEPTH + energy)
    v1, d1 = middle(inner, kappa, parity)
    a = 2 * k * HALF_WIDTH
    v2 = v1 * np.cos(a) + d1 * np.sin(a) / k
    d2 = -k * v1 * np.sin(a) + d1 * np.cos(a)
    return v1, d1, v2, d2


def valence_state(parity):
    """Energy, true state, and pseudo state made by interpolation only."""
    def mismatch(e):
        _, _, v2, d2 = cross_well(e, parity)
        return d2 + np.sqrt(-e) * v2
    scan = np.linspace(-5.0, -0.05, 400)
    vals = [mismatch(e) for e in scan]
    roots = [brentq(mismatch, scan[i], scan[i + 1], xtol=1e-14)
             for i in range(len(scan) - 1) if vals[i] * vals[i + 1] < 0]
    energy = roots[-1]
    kappa, k = np.sqrt(-energy), np.sqrt(DEPTH + energy)
    v1, d1, v2, _ = cross_well(energy, parity)
    r = np.abs(x)
    sign = np.where(x < 0, parity, 1)
    well = v1 * np.cos(k * (r - inner)) + d1 / k * np.sin(k * (r - inner))
    true = np.where(r < inner, middle(np.minimum(r, inner), kappa, parity)[0],
                    np.where(r < outer, well, v2 * np.exp(-kappa * (r - outer))))
    lo, hi = CENTRE - RADIUS, CENTRE + RADIUS
    vl, dl = middle(lo, kappa, parity)
    vh = v2 * np.exp(-kappa * (hi - outer))
    poly = BPoly.from_derivatives([lo, hi], [[vl, dl, kappa**2 * vl],
                                             [vh, -kappa * vh, kappa**2 * vh]])
    pseudo = np.where(np.abs(r - CENTRE) < RADIUS, poly(r), true)
    norm = np.sqrt(np.sum(w * true**2))
    return energy, sign * true / norm, sign * pseudo / norm


def make_waves(energy, tail):
    """Partial waves and projectors of both intervals. Outside its interval
    a wave is damped over the length tail; tail = 0 means set to zero."""
    kappa, k = np.sqrt(-energy), np.sqrt(DEPTH + energy)
    ca, sa = np.cos(k * HALF_WIDTH), np.sin(k * HALF_WIDTH)
    result = []
    for centre in (CENTRE, -CENTRE):
        s = x - centre
        r = np.abs(s)
        inside = r < RADIUS
        if tail == 0:
            damp = inside.astype(float)
        else:
            damp = np.exp(-(np.maximum(r - RADIUS, 0) / tail)**4)
        phi, phit = [], []
        for odd, v, d in ((0, ca, -k * sa), (1, sa / k, ca)):
            core = np.sin(k * s) / k if odd else np.cos(k * s)
            sgn = np.sign(s) if odd else 1.0
            y = kappa * (r - HALF_WIDTH)
            out = sgn * (v * np.cosh(y) + d / kappa * np.sinh(y))
            true = np.where(r < HALF_WIDTH, core, out) * damp
            ye = kappa * (RADIUS - HALF_WIDTH)
            ve = v * np.cosh(ye) + d / kappa * np.sinh(ye)
            de = kappa * v * np.sinh(ye) + d * np.cosh(ye)
            p = np.array([0, 2, 4]) + odd
            m = np.array([RADIUS**p.astype(float),
                          p * RADIUS**(p - 1.0),
                          p * (p - 1) * RADIUS**(p - 2.0)])
            c = np.linalg.solve(m, [ve, de, kappa**2 * ve])
            smooth = sum(ci * s**int(pi) for ci, pi in zip(c, p))
            phi.append(true)
            phit.append(np.where(inside, smooth, true))
        phi, phit = np.array(phi), np.array(phit)
        raw = phit * np.where(inside, (1 - (s / RADIUS)**2)**2, 0.0)
        proj = np.linalg.solve((raw * w) @ phit.T, raw)
        result.append((phi, phit, proj))
    return result


def transform(f, waves):
    return f + sum((proj @ (w * f)) @ (phi - phit) for phi, phit, proj in waves)


def decompose(form, f, g, waves):
    """[pseudo, on-site, sphere-outside, sphere-sphere] of a bilinear form."""
    onsite = outside = 0.0
    df, dg = [], []
    for phi, phit, proj in waves:
        cf, cg = proj @ (w * f), proj @ (w * g)
        f1, ft1, g1, gt1 = cf @ phi, cf @ phit, cg @ phi, cg @ phit
        onsite += form(f1, g1) - form(ft1, gt1)
        outside += form(f1 - ft1, g - gt1) + form(f - ft1, g1 - gt1)
        df.append(f1 - ft1)
        dg.append(g1 - gt1)
    cross = form(df[0], dg[1]) + form(df[1], dg[0])
    return np.array([form(f, g), onsite, outside, cross])


def kernel_form(kernel):
    return lambda f, g: (w * f) @ (kernel @ (w * g))


def local_form(f, g):
    return np.sum(w * f * potential * g)


def kinetic_form(f, g):
    return np.sum(w * derivative(f) * derivative(g))


def slope_form(f, g):
    return np.sum(w * f * derivative(g))


e_g, psi_g, pseudo_g = valence_state(1)
e_u, psi_u, pseudo_u = valence_state(-1)
smooth_waves = make_waves(e_u, 1.5)
sharp_waves = make_waves(e_u, 0)

# The map must restore the true state from the interpolated pseudo state
restore_error = np.max(np.abs(transform(pseudo_u, smooth_waves) - psi_u))
assert restore_error < 1e-9

# General identity: arbitrary functions, incomplete expansion, A not symmetric
separation = x[:, None] - x[None, :]
skew = kernel_form(np.exp(-(separation - 0.4)**2) * (1 + 0.2 * np.tanh(x))[:, None])
f_any, g_any = np.exp(-x**2 / 8), np.exp(-(x - 1)**2 / 6)
direct = skew(transform(f_any, smooth_waves), transform(g_any, smooth_waves))
general = decompose(skew, f_any, g_any, smooth_waves)
assert abs(direct - general.sum()) < 1e-9 * max(1, abs(direct))
assert abs(skew(f_any, g_any) - skew(g_any, f_any)) > 1e-3

# Local and differential operators: two terms suffice
pot = decompose(local_form, pseudo_u, pseudo_u, smooth_waves)
kin = decompose(kinetic_form, pseudo_u, pseudo_u, smooth_waves)
assert abs(pot[:2].sum() - local_form(psi_u, psi_u)) < 1e-8
assert abs(kin[:2].sum() - kinetic_form(psi_u, psi_u)) < 1e-7
assert np.max(np.abs(np.r_[pot[2:], kin[2:]])) < 1e-7
assert abs(pot[:2].sum() + kin[:2].sum() - e_u) < 1e-7
z = np.clip(x / (CENTRE - RADIUS), -1, 1)
step = z * (15 - 10 * z**2 + 3 * z**4) / 8
slo = decompose(slope_form, step * pseudo_u, pseudo_u, smooth_waves)
slope_direct = slope_form(step * psi_u, psi_u)
assert abs(slo[:2].sum() - slope_direct) < 1e-7
assert np.max(np.abs(slo[2:])) < 1e-7 and abs(slope_direct) > 1e-4

# Fock exchange with the gerade orbital and softened Coulomb interaction
exchange = kernel_form(-psi_g[:, None] * 2 / np.sqrt(separation**2 + 1) * psi_g)
ex_direct = exchange(psi_u, psi_u)
tails = (0, 1.0, 2.0)
ex = [decompose(exchange, pseudo_u, pseudo_u, make_waves(e_u, a)) for a in tails]
for terms in ex:
    assert abs(terms.sum() - ex_direct) < 1e-9
assert abs(ex[0][1] - ex[2][1]) > 1e-5
extra = ex[0][2:].sum()
assert abs(extra) > 1e-5

# Regional split from the projectors against cuts of the true state
d_all = transform(pseudo_u, sharp_waves) - pseudo_u
to_inter = 2 * exchange(d_all, pseudo_u * interstitial)
to_sphere = extra - to_inter
spheres = in_left | in_right
cut_inter = 2 * (exchange(psi_u * spheres, psi_u * interstitial)
                 - exchange(pseudo_u * spheres, pseudo_u * interstitial))
cut_sphere = 2 * (exchange(psi_u * in_left, psi_u * in_right)
                  - exchange(pseudo_u * in_left, pseudo_u * in_right))
assert abs(to_inter - cut_inter) < 1e-9
assert abs(to_sphere - cut_sphere) < 1e-9

# Parity-dependent potential about the right well, height 1 Ry
mirror = len(x) - 1 - np.arange(len(x)) + int(round(2 * CENTRE / PANEL)) * NODES
valid = mirror < len(x)
safe = np.where(valid, mirror, 0)
assert np.max(np.abs(x[safe] + x - 2 * CENTRE)[valid]) < 1e-12


def parity_form(reach):
    shell = np.abs(x - CENTRE) < reach

    def form(f, g):
        reflected = np.where(valid, g[safe], 0.0)
        return np.sum(w * f * shell * 0.5 * (g - reflected))
    return form


reaches = (RADIUS, 5.0)
semi = []
for reach in reaches:
    form = parity_form(reach)
    terms = decompose(form, pseudo_u, pseudo_u, smooth_waves)
    assert abs(terms.sum() - form(psi_u, psi_u)) < 1e-9
    semi.append(terms)
assert np.max(np.abs(semi[0][2:])) < 1e-9
assert abs(semi[1][2:].sum()) > 1e-6

# Normalized Gaussian kernel approaching the local unit operator
widths = (0.8, 0.4, 0.2, 0.1)
gauss = []
for width in widths:
    form = kernel_form(np.exp(-separation**2 / (2 * width**2))
                       / (width * np.sqrt(2 * np.pi)))
    terms = decompose(form, pseudo_u, pseudo_u, sharp_waves)
    assert abs(terms.sum() - form(psi_u, psi_u)) < 1e-8
    gauss.append(terms[2:].sum())
assert abs(gauss[-1]) < 0.05 * np.max(np.abs(gauss))

# Incomplete expansion: gerade state with waves made at the ungerade energy
inc = decompose(local_form, pseudo_g, pseudo_g, smooth_waves)
mapped_g = transform(pseudo_g, smooth_waves)
assert abs(inc.sum() - local_form(mapped_g, mapped_g)) < 1e-9
assert abs(inc[2]) > 1e-6 and abs(inc[3]) < 1e-12
residual = pseudo_g - sum((proj @ (w * pseudo_g)) @ phit * region
                          for (_, phit, proj), region
                          in zip(smooth_waves, (in_right, in_left)))
residual_max = np.max(np.abs(residual[spheres]))

print(f"well depth {DEPTH:.1f} Ry, half-width {HALF_WIDTH:.1f} bohr")
print(f"well centres +-{CENTRE:.1f} bohr, interval radius {RADIUS:.1f} bohr")
print(f"gerade valence energy   {e_g:.6f} Ry")
print(f"ungerade valence energy {e_u:.6f} Ry")
print(f"largest error of restored state {restore_error:.1e} bohr^-1/2")
print(f"pseudo norm integral, ungerade {np.sum(w * pseudo_u**2):.6f}")
print("Ungerade state, local and differential operators:")
for name, terms, unit in (("potential", pot, "Ry"), ("kinetic", kin, "Ry"),
                          ("d/dx element", slo, "1/bohr")):
    print(f" {name}: pseudo {terms[0]:.6f}, on-site {terms[1]:.6f} {unit}")
    print(f"  two-term sum {terms[:2].sum():.6f} {unit}, "
          f"additional {abs(terms[2:].sum()):.1e} {unit} (magnitude)")
print(f"exchange from true state {ex_direct:.6f} Ry")
print("Exchange terms in Ry (continuation length in bohr, 0 = zero outside):")
for a, terms in zip(tails, ex):
    print(f" length {a:.1f}: pseudo {terms[0]:.6f}, on-site {terms[1]:.6f}")
    print(f"  sphere-outside {terms[2]:.6f}, sphere-sphere D-D {terms[3]:.6f}, "
          f"sum {terms.sum():.6f}")
print("Exchange, zero continuation:")
print(f" two-term sum {ex[0][:2].sum():.6f} Ry")
print(f" all additional terms {extra:.6f} Ry = {extra * RY_EV:.4f} eV")
print(f" sphere to interstitial {to_inter:.6f} Ry")
print(f" sphere to other sphere {to_sphere:.6f} Ry")
print("Parity-dependent potential of height 1 Ry about the right well:")
for reach, terms in zip(reaches, semi):
    print(f" range {reach:.1f} bohr: total {terms.sum():.6f} Ry, "
          f"additional {terms[2:].sum():.3e} Ry")
print("Gaussian kernel, zero continuation, additional terms (no unit):")
for width, value in zip(widths, gauss):
    print(f" width {width:.1f} bohr: {value:.3e}")
print("Incomplete expansion, gerade state, local potential:")
print(f" largest expansion residual {residual_max:.3e} bohr^-1/2")
print(f" two-term sum {inc[:2].sum():.6f} Ry, additional {inc[2]:.6f} Ry")
print(f" full transformed value {inc.sum():.6f} Ry")
print(f" value from true state {local_form(psi_g, psi_g):.6f} Ry")
print("finished without a failed check")
```

It prints:

```
well depth 44.0 Ry, half-width 0.5 bohr
well centres +-2.0 bohr, interval radius 1.0 bohr
gerade valence energy   -0.941782 Ry
ungerade valence energy -0.797469 Ry
largest error of restored state 3.7e-16 bohr^-1/2
pseudo norm integral, ungerade 1.317928
Ungerade state, local and differential operators:
 potential: pseudo -30.614206, on-site 14.965375 Ry
  two-term sum -15.648830 Ry, additional 7.6e-15 Ry (magnitude)
 kinetic: pseudo 0.690744, on-site 14.160617 Ry
  two-term sum 14.851361 Ry, additional 4.7e-15 Ry (magnitude)
 d/dx element: pseudo -0.013113, on-site 0.000000 1/bohr
  two-term sum -0.013113 1/bohr, additional 2.0e-16 1/bohr (magnitude)
exchange from true state -0.462396 Ry
Exchange terms in Ry (continuation length in bohr, 0 = zero outside):
 length 0.0: pseudo -0.175945, on-site -0.331767
  sphere-outside 0.017194, sphere-sphere D-D 0.028123, sum -0.462396
 length 1.0: pseudo -0.175945, on-site -0.413476
  sphere-outside 0.098902, sphere-sphere D-D 0.028123, sum -0.462396
 length 2.0: pseudo -0.175945, on-site -0.399261
  sphere-outside 0.084687, sphere-sphere D-D 0.028123, sum -0.462396
Exchange, zero continuation:
 two-term sum -0.507712 Ry
 all additional terms 0.045317 Ry = 0.6166 eV
 sphere to interstitial -0.052456 Ry
 sphere to other sphere 0.097773 Ry
Parity-dependent potential of height 1 Ry about the right well:
 range 1.0 bohr: total 0.000153 Ry, additional 2.544e-19 Ry
 range 5.0 bohr: total 0.250921 Ry, additional -1.411e-02 Ry
Gaussian kernel, zero continuation, additional terms (no unit):
 width 0.8 bohr: -1.122e-01
 width 0.4 bohr: -1.200e-02
 width 0.2 bohr: 4.494e-04
 width 0.1 bohr: 3.616e-05
Incomplete expansion, gerade state, local potential:
 largest expansion residual 2.200e-02 bohr^-1/2
 two-term sum -13.845035 Ry, additional -0.227043 Ry
 full transformed value -14.072078 Ry
 value from true state -14.119153 Ry
finished without a failed check
```
